# The Double-Injection Insulator Law: Derivation and Limits: test program

```python
# Result under test: double injection into an insulator with constant lifetime,
#     J = (125/18) eps mu_n mu_p tau V^3 / L^5      (diffusion neglected)
# J current density, eps permittivity, mu_n and mu_p mobilities, tau lifetime,
# V voltage, L thickness; anode at x = 0, cathode at x = L, field E > 0.
# Scaled units of the solvers: L = V = eps = tau = 1, and the density unit is
# eps V/(e L^2).  Mobilities become M = mu tau V/L^2.
# The variable s is defined by dx = E ds; j is the electron share of J.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, root

LAW = 125.0 / 18.0


# ---- 1. Neutral-plasma equation E (E E')' = -K integrated directly in x ----
# With h = E^2/2 and K = 1 it reads h'' = -1/sqrt(2h); start at the midplane.
def plasma_rhs(x, y):
    field = math.sqrt(2.0 * max(y[0], 1e-14))
    return [y[1], -1.0 / field, field, 1.0 / field]


def near_contact(x, y):
    return y[0] - 1e-8


near_contact.terminal = True
half = solve_ivp(plasma_rhs, (0, 10), [1.0, 0.0, 0.0, 0.0],
                 events=near_contact, rtol=1e-10, atol=1e-12)
assert len(half.t_events[0]) == 1
h_end, slope_end, v_half, s_half = half.y_events[0][0]
length = 2 * (half.t_events[0][0] + h_end / abs(slope_end))
voltage = 2 * v_half
s_total = 2 * (s_half + math.sqrt(2 * h_end) / abs(slope_end))
coefficient = length**5 / voltage**3
s_number = s_total * voltage / length**2
peak_number = math.sqrt(2.0) * length / voltage
assert abs(coefficient / LAW - 1) < 1e-4
assert abs(s_number - 6 / 5) < 1e-4
assert abs(peak_number - 5 / 4) < 1e-4


# ---- 2. Drift equations without the neutral-plasma closure ----
# rate "shared":    r = 2 n p / ((n + p) tau);  rate "electrons": r = n / tau
# charge: fixed charge density; inv_sat: inverse saturation velocity
# velocity curve: v = mu E/(1 + mu E/v_sat); a sharper curve lowers J less
def integrate_drift(J, j0, S, Mn, Mp, rate, charge, inv_sat, steps=200):
    def rhs(y):
        E, j = y[0], y[1]
        n_flux = j * (1 / Mn + abs(E) * inv_sat)          # n E / J
        p_flux = (1 - j) * (1 / Mp + abs(E) * inv_sat)    # p E / J
        if rate == "shared":
            recomb = 2 * n_flux * p_flux / (n_flux + p_flux)
        else:
            recomb = n_flux
        return (J * (p_flux - n_flux) + charge * E, recomb, E, E * E)

    y = (0.0, j0, 0.0, 0.0)
    d = S / steps
    for _ in range(steps):
        k1 = rhs(y)
        k2 = rhs([a + d / 2 * b for a, b in zip(y, k1)])
        k3 = rhs([a + d / 2 * b for a, b in zip(y, k2)])
        k4 = rhs([a + d * b for a, b in zip(y, k3)])
        y = tuple(a + d / 6 * (p + 2 * q + 2 * r + t)
                  for a, p, q, r, t in zip(y, k1, k2, k3, k4))
    return y


def solve_drift(Mn, Mp, rate="shared", charge=0.0, inv_sat=0.0, start=None):
    neutral = Mn / (Mn + Mp)
    if start is None:
        start = [math.log(LAW * Mn * Mp), 0.6, math.log(1.2)]

    def unpack(z):
        return math.exp(z[0]), neutral - z[1] / (Mn + Mp), math.exp(z[2])

    def mismatch(z):
        end = integrate_drift(*unpack(z), Mn, Mp, rate, charge, inv_sat)
        return [end[0], end[2] - 1, end[3] - 1]

    found = root(mismatch, start, tol=1e-11)
    assert max(abs(v) for v in mismatch(found.x)) < 1e-7
    J, j0, S = unpack(found.x)
    j_end = integrate_drift(J, j0, S, Mn, Mp, rate, charge, inv_sat)[1]
    return J, j0, j_end, found.x


def ramped_ratio(Mn, Mp, charge, inv_sat):
    start = solve_drift(Mn, Mp)[3]
    for f in np.linspace(0.1, 1.0, 10):
        J, _, _, start = solve_drift(Mn, Mp, "shared", f * charge,
                                     f * inv_sat, start)
    return J / (LAW * Mn * Mp)


order_ratio = {}
for rate in ("shared", "electrons"):
    errors = []
    for k in (1, 2):
        J = solve_drift(8.0 * k, 2.0 * k, rate)[0]
        errors.append(abs(J / (LAW * 16.0 * k * k) - 1))
    assert errors[0] < 0.02
    assert errors[1] < 0.35 * errors[0]      # second order: about one quarter
    order_ratio[rate] = errors[0] / errors[1]

Mn, Mp = 160.0, 40.0
J, j0, j_end, _ = solve_drift(Mn, Mp)
n0, p0 = j0 / Mn, (1 - j0) / Mp
assert abs((p0 - n0) / ((p0 + n0) / 2) / (0.6 * (1 / Mn + 1 / Mp)) - 1) < 0.02
assert abs((j_end - j0) / (1.2 / (Mn + Mp)) - 1) < 0.02

# ---- 3. Neutral plasma with diffusion and selective contacts ----
# w = E^2/2 - 2 vt n,  w'' = -c n,  E = G/n;  vt is the thermal voltage / V
nodes, weights = np.polynomial.legendre.leggauss(300)


def diffusion_profile(J, n_min, Mn, Mp, vt):
    G, c = J / (Mn + Mp), 1 / Mn + 1 / Mp

    def slope_squared(u):                    # u = log(n / n_min)
        return 2 * c * (-G * G / n_min * np.expm1(-u)
                        + vt * n_min**2 * np.expm1(2 * u))

    parts = []
    for M in (Mp, Mn):                       # anode side, cathode side
        goal = 2 * math.log(J / M)
        u_end = brentq(lambda u: math.log(slope_squared(u)) - goal, 1e-12, 60)
        t = 0.5 * math.sqrt(u_end) * (nodes + 1)
        n = n_min * np.exp(t * t)
        dx = ((G * G / n**3 + 2 * vt) * n * 2 * t
              / np.sqrt(slope_squared(t * t)))
        dx = dx * weights * 0.5 * math.sqrt(u_end)
        parts.append((dx.sum(), (dx * G / n).sum(), n_min * math.exp(u_end)))
    return parts


def solve_diffusion(Mn, Mp, vt):
    def density_minimum(J):
        K = J / (Mn * Mp)
        peak = K * (12 / K)**(2 / 3) / 8
        guess = math.log(J / (Mn + Mp) / peak)
        return math.exp(brentq(lambda q: sum(
            part[0] for part in diffusion_profile(J, math.exp(q), Mn, Mp, vt))
            - 1, guess - 5, guess + 8))

    def voltage_error(log_J):
        J = math.exp(log_J)
        parts = diffusion_profile(J, density_minimum(J), Mn, Mp, vt)
        return sum(part[1] for part in parts) - 1

    base = math.log(LAW * Mn * Mp)
    J = math.exp(brentq(voltage_error, base + math.log(0.2),
                        base + math.log(100)))
    n_min = density_minimum(J)
    return J, n_min, diffusion_profile(J, n_min, Mn, Mp, vt)


# ---- 4. Worked example: rough values for a SiC layer in hot operation ----
e = const.e
thickness, bias, temperature = 300e-6, 600.0, 500.0
eps_r, mu_n, mu_p, tau = 10.0, 300e-4, 40e-4, 50e-9
v_sat, fixed_charge, common_doping = 1.5e5, 5e18, 1e20
heat_capacity, breakdown, band_mass = 3e6, 2e8, 0.4
eps = eps_r * const.epsilon_0
J_law = LAW * eps * mu_n * mu_p * tau * bias**3 / thickness**5

# the same current computed in atomic units
au = const.physical_constants
a0 = au["atomic unit of length"][0]
mob_au = (au["atomic unit of velocity"][0]
          / au["atomic unit of electric field"][0])
J_au = (LAW * eps_r / (4 * math.pi) * mu_n * mu_p / mob_au**2
        * tau / au["atomic unit of time"][0]
        * (bias / au["atomic unit of electric potential"][0])**3
        / (thickness / a0)**5)
J_unit = au["atomic unit of current"][0] / a0**2
assert abs(J_au * J_unit / J_law - 1) < 1e-6

scale = tau * bias / thickness**2
Mn, Mp = mu_n * scale, mu_p * scale
density_unit = eps * bias / (e * thickness**2)
peak_field = 1.25 * bias / thickness
n_mid = J_law / (e * (mu_n + mu_p) * peak_field)
t_n = 1.2 * thickness**2 / (mu_n * bias)
t_p = 1.2 * thickness**2 / (mu_p * bias)
thermal_voltage = const.k * temperature / e
vt = thermal_voltage / bias
L_amb = math.sqrt(2 * thermal_voltage * mu_n * mu_p * tau / (mu_n + mu_p))

ratio_transit = solve_drift(Mn, Mp)[0] / (LAW * Mn * Mp)
ratio_velocity = ramped_ratio(Mn, Mp, 0.0, thickness / (v_sat * tau))
ratio_plus = ramped_ratio(Mn, Mp, fixed_charge / density_unit, 0.0)
ratio_minus = ramped_ratio(Mn, Mp, -fixed_charge / density_unit, 0.0)

J_diff, n_min, parts = solve_diffusion(Mn, Mp, vt)
ratio_diff = J_diff / (LAW * Mn * Mp)
ratio_weak = solve_diffusion(Mn, Mp, vt * 1e-4)[0] / (LAW * Mn * Mp)
ratio_weakest = solve_diffusion(Mn, Mp, vt * 1e-6)[0] / (LAW * Mn * Mp)
assert abs(ratio_weakest - 1) < 0.01
assert abs(ratio_weakest - 1) < abs(ratio_weak - 1) < abs(ratio_diff - 1)

# direct integration from the density minimum to the cathode
G, c = J_diff / (Mn + Mp), 1 / Mn + 1 / Mp
path = solve_ivp(lambda x, y: [-y[1] / (G * G / y[0]**3 + 2 * vt), -c * y[0]],
                 (0, parts[1][0]), [n_min, 0.0], method="LSODA",
                 rtol=1e-10, atol=1e-12)
assert path.success
assert abs(path.y[1, -1] / (-J_diff / Mn) - 1) < 1e-3

n_anode = parts[0][2] * density_unit
band_density = 2 * (2 * math.pi * band_mass * const.m_e * const.k
                    * temperature / const.h**2)**1.5
heating = J_law * bias / thickness / heat_capacity

print("TESTS")
print(f"coefficient from integration in x: {coefficient:.5f}")
print(f"125/18: {LAW:.5f}")
print(f"S V/L^2 from integration: {s_number:.5f}")
print(f"peak field times L/V from integration: {peak_number:.5f}")
print("error ratio when transit/lifetime is halved:")
print(f"  r = 2np/((n+p)tau): {order_ratio['shared']:.2f}")
print(f"  r = n/tau: {order_ratio['electrons']:.2f}")
print(f"J/J_law, thermal voltage x 1e-4: {ratio_weak:.4f}")
print(f"J/J_law, thermal voltage x 1e-6: {ratio_weakest:.4f}")
print("INPUTS (rough, SiC layer)")
print(f"thickness: {thickness*1e6:.0f} um")
print(f"voltage: {bias:.0f} V")
print(f"temperature: {temperature:.0f} K")
print(f"relative permittivity: {eps_r:.0f}")
print(f"electron mobility: {mu_n*1e4:.0f} cm2/Vs")
print(f"hole mobility: {mu_p*1e4:.0f} cm2/Vs")
print(f"lifetime: {tau*1e9:.0f} ns")
print(f"saturation velocity: {v_sat*100:.1e} cm/s")
print(f"assumed net fixed charge: {fixed_charge*1e-6:.1e} cm^-3")
print(f"common doping for comparison: {common_doping*1e-6:.1e} cm^-3")
print(f"heat capacity: {heat_capacity*1e-6:.1f} J/(cm3 K)")
print(f"breakdown field: {breakdown*1e-8:.1f} MV/cm")
print(f"band mass for degeneracy estimate: {band_mass:.1f} m_e")
print("RESULTS OF THE LAW")
print(f"current density: {J_law*1e-4:.2f} A/cm2")
print(f"current density: {J_au:.3e} atomic units")
print(f"peak field: {peak_field*1e-8:.4f} MV/cm")
print(f"midplane plasma density: {n_mid*1e-6:.2e} cm^-3")
print(f"electron transit time: {t_n*1e9:.2f} ns")
print(f"hole transit time: {t_p*1e9:.2f} ns")
print(f"contact imbalance |p-n|/n: {(t_n+t_p)/(2*tau):.3f}")
print(f"share recombining in drift region: {1.2/(Mn+Mp):.3f}")
print("NEGLECTED EFFECTS, J/J_law, one at a time")
print(f"finite transit time: {ratio_transit:.4f}")
print(f"velocity saturation, gradual curve (with transit): {ratio_velocity:.3f}")
print(f"positive fixed charge (with transit): {ratio_plus:.3f}")
print(f"negative fixed charge (with transit): {ratio_minus:.3f}")
print(f"diffusion, selective contacts, neutral plasma: {ratio_diff:.3f}")
print("OTHER SIZES")
print(f"thermal voltage: {thermal_voltage:.4f} V")
print(f"ambipolar diffusion length: {L_amb*1e6:.2f} um")
print(f"thickness / diffusion length: {thickness/L_amb:.1f}")
print(f"density unit eps V/(e L^2): {density_unit*1e-6:.2e} cm^-3")
print(f"common doping / plasma density: {common_doping/n_mid:.2f}")
print(f"peak field / breakdown field: {peak_field/breakdown:.4f}")
print(f"low-field electron speed / v_sat: {mu_n*peak_field/v_sat:.3f}")
print(f"anode plasma density with diffusion: {n_anode*1e-6:.2e} cm^-3")
print(f"that density / band density: {n_anode/band_density:.1e}")
print(f"heating rate: {heating*1e-6:.3f} K/us")
print("finished without a failed check")
```

It prints:

```
TESTS
coefficient from integration in x: 6.94444
125/18: 6.94444
S V/L^2 from integration: 1.20000
peak field times L/V from integration: 1.25000
error ratio when transit/lifetime is halved:
  r = 2np/((n+p)tau): 4.00
  r = n/tau: 4.00
J/J_law, thermal voltage x 1e-4: 1.0032
J/J_law, thermal voltage x 1e-6: 1.0003
INPUTS (rough, SiC layer)
thickness: 300 um
voltage: 600 V
temperature: 500 K
relative permittivity: 10
electron mobility: 300 cm2/Vs
hole mobility: 40 cm2/Vs
lifetime: 50 ns
saturation velocity: 1.5e+07 cm/s
assumed net fixed charge: 5.0e+12 cm^-3
common doping for comparison: 1.0e+14 cm^-3
heat capacity: 3.0 J/(cm3 K)
breakdown field: 2.0 MV/cm
band mass for degeneracy estimate: 0.4 m_e
RESULTS OF THE LAW
current density: 32.79 A/cm2
current density: 1.386e-13 atomic units
peak field: 0.0250 MV/cm
midplane plasma density: 2.41e+13 cm^-3
electron transit time: 6.00 ns
hole transit time: 45.00 ns
contact imbalance |p-n|/n: 0.510
share recombining in drift region: 0.106
NEGLECTED EFFECTS, J/J_law, one at a time
finite transit time: 1.0112
velocity saturation, gradual curve (with transit): 0.757
positive fixed charge (with transit): 1.102
negative fixed charge (with transit): 0.993
diffusion, selective contacts, neutral plasma: 1.409
OTHER SIZES
thermal voltage: 0.0431 V
ambipolar diffusion length: 3.90 um
thickness / diffusion length: 76.9
density unit eps V/(e L^2): 3.68e+12 cm^-3
common doping / plasma density: 4.15
peak field / breakdown field: 0.0125
low-field electron speed / v_sat: 0.500
anode plasma density with diffusion: 3.26e+16 cm^-3
that density / band density: 2.4e-03
heating rate: 0.219 K/us
finished without a failed check
```
